# The Fröhlich coupling constant of an electron in a hafnia-like oxide: a numerical check

```python
"""
Result under test: the Frohlich coupling constant of an electron in a polar
crystal, in atomic units,
    alpha = kappa * sqrt(mass / (2 * omega)),  kappa = 1/eps_inf - 1/eps_static
mass: bare band mass; omega: longitudinal optical (LO) phonon energy;
eps_inf, eps_static: electronic and static permittivity;
radius = 1/sqrt(2*mass*omega): polaron radius.
The squared coupling per mode is 2*pi*kappa*omega/(volume*k^2).
The tests obtain alpha and its consequences from integrals over phonon
wavevectors. The parameters are rough, hafnia-like model values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10      # angstrom
KB = sc.k / sc.e                                         # eV/K

mass, omega_ev, eps_inf, eps_static = 0.3, 0.070, 5.0, 20.0
omega = omega_ev / HARTREE
kappa = 1 / eps_inf - 1 / eps_static
radius = 1 / np.sqrt(2 * mass * omega)


def coupling(kap, m, w):
    return kap * np.sqrt(m / (2 * w))


alpha = coupling(kappa, mass, omega)
assert abs(alpha - 1.15) < 0.005

# The same constant with every factor in SI units.
omega_si = omega_ev * sc.e / sc.hbar
alpha_si = (sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.hbar) * kappa
            * np.sqrt(mass * sc.m_e / (2 * sc.hbar * omega_si)))
assert abs(alpha_si / alpha - 1) < 1e-7

# Dielectric function: lattice loss has total weight kappa, peak at omega_LO.
omega_to = omega_ev * np.sqrt(eps_inf / eps_static)
damping = 0.02 * omega_ev


def loss(w):
    eps = eps_inf + (eps_static - eps_inf) * omega_to**2 / (
        omega_to**2 - w**2 - 1j * damping * w)
    return (-1 / eps).imag


weight = sum(quad(lambda w: loss(w) / w, lo, hi, limit=300)[0]
             for lo, hi in ((1e-9, 0.06), (0.06, 0.08), (0.08, 1.0),
                            (1.0, np.inf))) * 2 / np.pi
assert abs(weight / kappa - 1) < 1e-4
w_grid = np.linspace(0.01, 0.15, 140001)
assert abs(w_grid[np.argmax(loss(w_grid))] / omega_ev - 1) < 1e-3

# Displaced oscillator: interaction of two static sources by diagonalization.
levels = np.arange(60)
ladder = np.diag(np.sqrt(levels[1:]), 1)


def oscillator_ground(g):
    return np.linalg.eigvalsh(np.diag(levels * 1.0)
                              + g * (ladder + ladder.T))[0]


g1, g2 = 0.4, 0.7
pair = (oscillator_ground(g1 + g2) - oscillator_ground(g1)
        - oscillator_ground(g2))
assert abs(pair + 2 * g1 * g2) < 1e-9

# Sum of the mode interactions over wavevectors must give -kappa/distance.
distance = 7.0
sine_integral = (quad(lambda k: distance * np.sinc(k * distance / np.pi),
                      0, 1)[0]
                 + quad(lambda k: 1 / k, 1, np.inf, weight="sin",
                        wvar=distance)[0])
lattice_potential = -2 * kappa / (np.pi * distance) * sine_integral
assert abs(lattice_potential * distance / kappa + 1) < 1e-6

# Second-order energy and phonon number by direct wavevector integration.
cosines, cos_weights = np.polynomial.legendre.leggauss(40)


def integrate_k(function, upper=np.inf):
    split = 0.05
    opts = dict(epsabs=0, epsrel=1e-11, limit=300)
    return (quad(function, 0, split, **opts)[0]
            + quad(function, split, upper, **opts)[0])


def second_order(kap, m, w, momentum=0.0, upper=np.inf):
    def integrand(k):
        gap = w + k * k / (2 * m) - k * momentum * cosines / m
        return 0.5 * np.sum(cos_weights / gap)
    return -kap * w / np.pi * integrate_k(integrand, upper)


energy = second_order(kappa, mass, omega)
assert abs(energy / omega + alpha) < 1e-8
phonons = kappa * omega / np.pi * integrate_k(
    lambda k: 1 / (omega + k * k / (2 * mass))**2)
assert abs(phonons - alpha / 2) < 1e-8

# Kinetic energy at small momentum is reduced by the factor 1 - alpha/6.
p_small = 0.05 / radius
kinetic = p_small**2 / (2 * mass)
kinetic_factor = 1 + (second_order(kappa, mass, omega, p_small)
                      - energy) / kinetic
assert abs((1 - kinetic_factor) / (alpha / 6) - 1) < 3e-3

# Fourth-order energy coefficient, in units of omega*alpha^2.
nodes, node_weights = np.polynomial.legendre.leggauss(600)
k_nodes = np.tan((nodes + 1) * np.pi / 4)
node_weights = node_weights * np.pi / 4
k1, k2 = np.meshgrid(k_nodes, k_nodes, indexing="ij")
angular = np.log1p(4 * k1 * k2 / (2 + (k1 - k2)**2)) / (4 * k1 * k2)
kernel = angular * ((1 + k2**2) / (1 + k1**2) + 1)
fourth = 0.5 - 4 / np.pi**2 * (node_weights @ kernel @ node_weights)
closed_form = -(2 * np.log(1 + np.sqrt(2)) - 1.5 * np.log(2)
                - np.sqrt(2) / 2)
assert abs(fourth - closed_form) < 1e-4    # quadrature error near the corner

# Finite lattice: cutoff at a sphere of radius pi/lattice constant. It lies
# inside the Brillouin zone, so it overstates the energy loss.
lattice_constant = 5.1
k_cut = np.pi / (lattice_constant / BOHR)
cut_factor = 2 / np.pi * np.arctan(k_cut * radius)
assert abs(second_order(kappa, mass, omega, upper=k_cut) / energy
           - cut_factor) < 1e-8

# Temperature, electron at zero momentum: absorption has zero principal value
# but gives a level width. Moving thermal carriers have a different width.
principal = (quad(lambda x: -1 / (x + 1), 0, 2, weight="cauchy", wvar=1)[0]
             + quad(lambda x: 1 / (1 - x * x), 2, np.inf)[0])
assert abs(principal) < 1e-8


def occupation(temperature):
    return 1 / np.expm1(omega_ev / (KB * temperature))


n300, n358 = occupation(300), occupation(358)
spread = 0.01 * omega
k_line = np.linspace(0.8, 1.2, 40001) / radius
delta = np.exp(-0.5 * ((k_line**2 / (2 * mass) - omega) / spread)**2)
delta /= spread * np.sqrt(2 * np.pi)
delta_integral = np.sum(delta) * (k_line[1] - k_line[0])
width_golden = 2 * np.pi * n300 * kappa * omega / np.pi * delta_integral
assert abs(width_golden / (2 * alpha * omega * n300) - 1) < 1e-3

# Anisotropic mass with the same geometric mean.
m_side, m_long = 0.2, 0.675
assert abs((m_side**2 * m_long)**(1 / 3) - mass) < 1e-12
inverse_mass = (1 - cosines**2) / m_side + cosines**2 / m_long
energy_aniso = -kappa * omega / np.pi * integrate_k(
    lambda k: 0.5 * np.sum(cos_weights / (omega + k * k * inverse_mass / 2)))
root_mass = (np.arcsin(np.sqrt(1 - m_side / m_long))
             / np.sqrt(1 / m_side - 1 / m_long))
aniso_factor = root_mass / np.sqrt(mass)
assert abs(energy_aniso / energy - aniso_factor) < 1e-7

# Two LO modes sharing kappa equally, the second at half the energy.
alpha_a = coupling(kappa / 2, mass, omega)
alpha_b = coupling(kappa / 2, mass, omega / 2)
energy_two = (second_order(kappa / 2, mass, omega)
              + second_order(kappa / 2, mass, omega / 2))
assert abs(energy_two + alpha_a * omega + alpha_b * omega / 2) < 1e-9

# Other sizes for a memory capacitor.
alpha_heavy = coupling(kappa, 1.0, omega)
omega_lo_if_to = omega * np.sqrt(eps_static / eps_inf)
alpha_if_to = coupling(kappa, mass, omega_lo_if_to)
radius_a = radius * BOHR
field_scale = omega_ev / radius_a * 100                 # eV/angstrom to MV/cm
work_field, film_nm = 1.0, 10.0
drop = work_field / 100 * radius_a
confinement = np.pi**2 / (2 * mass * (film_nm * 10 / BOHR)**2) * HARTREE
density = omega**2 * eps_inf * mass / (4 * np.pi) / (BOHR * 1e-8)**3

print(f"band mass = {mass} electron masses")
print(f"LO phonon energy = {omega_ev:.3f} eV")
print(f"LO phonon energy = {omega:.7f} hartree")
print(f"electronic permittivity = {eps_inf:.0f}")
print(f"static permittivity = {eps_static:.0f}")
print(f"kappa = {kappa:.4f}")
print(f"mass/(2 omega) = {mass / (2 * omega):.3f} atomic units")
print(f"square root of that = {np.sqrt(mass / (2 * omega)):.4f}")
print(f"alpha = {alpha:.4f}")
print(f"alpha from SI constants = {alpha_si:.4f}")
print(f"kappa from loss integral = {weight:.5f}")
print(f"TO phonon energy implied = {omega_to:.4f} eV")
print(f"polaron radius = {radius:.3f} bohr")
print(f"polaron radius = {radius_a:.2f} angstrom = {radius_a / 10:.3f} nm")
print(f"second-order energy = {energy * HARTREE:.4f} eV")
print(f"energy/omega by quadrature = {energy / omega:.4f}")
print(f"mean phonon number = {phonons:.3f}")
print(f"kinetic factor by quadrature = {kinetic_factor:.4f}")
print(f"1 - alpha/6 = {1 - alpha / 6:.4f}")
print(f"polaron mass, first order = {mass * (1 + alpha / 6):.3f}")
print(f"fourth-order coefficient = {fourth:.4f}")
print(f"fourth-order energy = {fourth * alpha**2 * omega_ev:.5f} eV")
print(f"fourth/second order = {-100 * fourth * alpha:.2f} percent"
      if fourth < 0 else "fourth-order sign is positive")
print(f"lattice constant, rough = {lattice_constant} angstrom")
print(f"cutoff times radius = {k_cut * radius:.2f}")
print(f"energy factor from cutoff = {cut_factor:.3f}")
print(f"phonon occupation at 300 K = {n300:.4f}")
print(f"phonon occupation at 358 K = {n358:.4f}")
print(f"level shift at 300 K = {-(1 + n300) * alpha * omega_ev:.4f} eV")
print(f"level shift at 358 K = {-(1 + n358) * alpha * omega_ev:.4f} eV")
print(f"zero-momentum level width at 300 K = {2 * alpha * omega_ev * n300:.4f} eV")
print(f"zero-momentum level width at 358 K = {2 * alpha * omega_ev * n358:.4f} eV")
print(f"anisotropic masses = {m_side}, {m_side}, {m_long}")
print(f"energy factor from anisotropy = {aniso_factor:.4f}")
print(f"two modes: alphas = {alpha_a:.4f}, {alpha_b:.4f}")
print(f"two modes: sum of alphas = {alpha_a + alpha_b:.4f}")
print(f"two modes: energy = {energy_two * HARTREE:.4f} eV")
print(f"alpha for mass 1 = {alpha_heavy:.3f}")
print(f"LO energy if 0.070 eV were TO = {omega_lo_if_to * HARTREE:.3f} eV")
print(f"alpha if 0.070 eV were TO = {alpha_if_to:.3f}")
print(f"field scale omega/radius = {field_scale:.3f} MV/cm")
print(f"working field, rough = {work_field:.1f} MV/cm")
print(f"energy drop over radius at that field = {drop:.3f} eV")
print(f"film thickness, rough = {film_nm:.0f} nm")
print(f"confinement energy in film = {confinement:.4f} eV")
print(f"density with plasmon at omega = {density:.2e} cm^-3")
print("tests ok")
```

Output:

```
band mass = 0.3 electron masses
LO phonon energy = 0.070 eV
LO phonon energy = 0.0025725 hartree
electronic permittivity = 5
static permittivity = 20
kappa = 0.1500
mass/(2 omega) = 58.310 atomic units
square root of that = 7.6361
alpha = 1.1454
alpha from SI constants = 1.1454
kappa from loss integral = 0.15000
TO phonon energy implied = 0.0350 eV
polaron radius = 25.454 bohr
polaron radius = 13.47 angstrom = 1.347 nm
second-order energy = -0.0802 eV
energy/omega by quadrature = -1.1454
mean phonon number = 0.573
kinetic factor by quadrature = 0.8089
1 - alpha/6 = 0.8091
polaron mass, first order = 0.357
fourth-order coefficient = -0.0159
fourth-order energy = -0.00146 eV
fourth/second order = 1.82 percent
lattice constant, rough = 5.1 angstrom
cutoff times radius = 8.30
energy factor from cutoff = 0.924
phonon occupation at 300 K = 0.0715
phonon occupation at 358 K = 0.1153
level shift at 300 K = -0.0859 eV
level shift at 358 K = -0.0894 eV
zero-momentum level width at 300 K = 0.0115 eV
zero-momentum level width at 358 K = 0.0185 eV
anisotropic masses = 0.2, 0.2, 0.675
energy factor from anisotropy = 0.9687
two modes: alphas = 0.5727, 0.8099
two modes: sum of alphas = 1.3826
two modes: energy = -0.0684 eV
alpha for mass 1 = 2.091
LO energy if 0.070 eV were TO = 0.140 eV
alpha if 0.070 eV were TO = 0.810
field scale omega/radius = 0.520 MV/cm
working field, rough = 1.0 MV/cm
energy drop over radius at that field = 0.135 eV
film thickness, rough = 10 nm
confinement energy in film = 0.0125 eV
density with plasmon at omega = 5.33e+18 cm^-3
tests ok
```
